Green function of the infinite linear chain, and the harmonic chain as its image

1. Premises and conventions

I take one orthonormal state |l⟩ per site, l running over all integers, and nearest-neighbour hopping −t with t > 0. The site energy is zero:

H = −t Σ_l ( |l⟩⟨l+1| + |l+1⟩⟨l| ).

The Green function is the resolvent G(z) = (z − H)⁻¹, with elements G_lm(z) = ⟨l|G(z)|m⟩. Its value at a real energy E inside the band means the limit z = E + iη, η → 0⁺. Densities of states are per site, with one state per site and no spin factor.

On a plane wave e^(ikl), H acts as multiplication by

ε(k) = −t(e^(ik) + e^(−ik)) = −2t cos k, −π < k ≤ π.

The Fourier transform is unitary between square-summable sequences and square-integrable functions of k, so the spectrum of H is the range of ε(k), the interval [−2t, 2t]. For z outside this interval G(z) exists as a bounded operator, and each of its columns is square summable. I use this property to select the solution below.

2. The difference equation

The (l, m) element of (z − H)G = 1 is

z G_lm + t( G_(l+1)m + G_(l−1)m ) = δ_lm.

Away from l = m the right side vanishes. The trial form λ^l then gives

λ + 1/λ = −z/t.

The two roots have product 1. If both had modulus 1, I could write λ = e^(iθ) with θ real, and z = −2t cos θ would lie in the band. Off the band, therefore, one root has modulus below 1 and the other above 1. I call the smaller one λ.

For l ≥ m the general solution is Aλ^(l−m) + Bλ^(−(l−m)). Square summability forces B = 0. The same argument for l ≤ m leaves A′λ^(m−l), and the two forms share the value at l = m, so A′ = A. Hence

G_lm = A λ^|l−m|.

The equation at l = m fixes A:

A(z + 2tλ) = 1.

3. The square root and its branch

Define S(z) = z + 2tλ. Inserting z = −t(λ + 1/λ) gives

S = t(λ − 1/λ),
S² = t²(λ + 1/λ)² − 4t² = z² − 4t².

So S is a square root of z² − 4t², and I still need its sign. From |z|/t ≤ |λ| + 1/|λ| < 1 + 1/|λ| I get |λ| < t/(|z| − t) for |z| > t. Thus λ → 0 and S/z = 1 + 2tλ/z → 1 as |z| → ∞.

This fixes the sign everywhere off the band. The roots of the quadratic vary continuously with z, and their moduli stay on opposite sides of 1, so λ and S are continuous. The plane without the band is connected and S has no zero there. Two continuous square roots could differ by one constant sign at most, and the behaviour at infinity settles it. The result is

G_lm(z) = λ^|l−m| / √(z² − 4t²),
λ = [√(z² − 4t²) − z]/(2t),

with the square root behaving as z at infinity. For real E > 2t the root is positive; for real E < −2t it is negative.

The plane-wave basis gives the same function as an integral:

G_lm(z) = (1/2π) ∫ dk e^(ik(l−m)) / (z + 2t cos k), k from −π to π.

I checked the closed form against this integral at a complex z, real and imaginary parts separately.

4. Approach to the band and density of states

Let |E| < 2t and write E = −2t cos θ with 0 < θ < π. At z = E + iη put λ = r e^(iφ), r < 1. The imaginary part of z = −t(λ + 1/λ) is

η = t(1/r − r) sin φ.

Since η > 0 and 1/r > r, sin φ > 0. As η → 0⁺, λ must approach one of the roots e^(±iθ), and its positive imaginary part selects e^(iθ). Then

S → t(e^(iθ) − e^(−iθ)) = 2it sin θ = i√(4t² − E²),
G_lm(E + i0) = −i e^(iθ|l−m|) / √(4t² − E²).

By Stieltjes inversion the density of states inside the band is −(1/π) Im G_ll(E + i0):

ρ(E) = 1/(π√(4t² − E²)), |E| < 2t.

Outside the band G_ll is real and ρ = 0. With dE = 2t sin θ dθ,

∫ρ dE = (1/π)∫dθ = 1, θ from 0 to π.

This exhausts the one state per site, so the band edges carry no separate point weight, although ρ diverges there.

5. Transfer to the monatomic harmonic chain

Now let atoms of mass M be joined by nearest-neighbour springs of constant K, with one displacement u_l per atom and an applied force f_l. Newton's law reads

M ü_l = K(u_(l+1) + u_(l−1) − 2u_l) + f_l.

With the time factor e^(−iωτ), τ being time and ω > 0, this becomes

(ω² − D)u = −f/M,

where D has diagonal elements 2(K/M) and nearest-neighbour elements −K/M. So D = 2(K/M) + H, with t = K/M. The replacement for the energy includes a shift:

E → ω² − 2(K/M), t → K/M.

The shift matters, because it puts the lower band edge at ω² = 0. Writing ω_m² = 4(K/M),

E² − 4t² → (ω² − 2(K/M))² − 4(K/M)² = ω²(ω² − ω_m²).

The resolvent of D, which I call g, is therefore

g_lm(ω²) = λ^|l−m| / √(ω²(ω² − ω_m²)),
λ + 1/λ = 2 − 4ω²/ω_m²,

with |λ| < 1 off the band and the square root behaving as ω² at infinity. The density in the variable ω² is

ρ(ω²) = 1/(π√(ω²(ω_m² − ω²))), 0 < ω < ω_m.

Since d(ω²) = 2ω dω, the density in ω is

n(ω) = 2ω ρ(ω²) = 2/(π√(ω_m² − ω²)).

The factor 2ω cancels the divergence at the lower edge: n(0) = 2/(πω_m) is finite. The divergence at ω_m remains. In terms of ν = ω/2π and ν_m = ω_m/2π, the density per unit ν is 2πn(ω), so

n_ν(ν) = 2/(π√(ν_m² − ν²)),

and the fraction of modes below ν is (2/π) arcsin(ν/ν_m).

For a force of amplitude f₀ on atom 0, u_l = −(f₀/M) g_l0. Above the band λ is real and negative, so I set λ = −e^(−κ), κ > 0. Then

cosh κ = 2ω²/ω_m² − 1.

Using (1 + cosh κ)/2 = cosh²(κ/2), this is cosh(κ/2) = ω/ω_m. The square-summable response is

u_l = −(f₀/M)(−1)^l e^(−κ|l|) / [ω√(ω² − ω_m²)].

Neighbours move in opposite phase, and the driven atom moves opposite to the force.

6. Numerical illustration

I use a model chain with an assumed mass M = 28 amu and an assumed spring constant K = 50 N/m. The numbers below belong to this model.

The upper band edge is ω_m = 2√(K/M) = 6.56 × 10¹³ s⁻¹, or ν_m = 10.4 THz.

At ν = 6 THz, inside the band, the density is n_ν = 0.0745 modes per atom per THz. The fraction of modes below this frequency is 0.390.

Next I drive atom 0 at 12 THz, above the band, with force amplitude f₀ = 10⁻⁹ N. The decay constant is κ = 1.08 per site, so each step away from the driven atom multiplies the displacement by λ = −0.339. The signed amplitudes are

u₀ = −0.0767 Å,
u₁ = u₋₁ = 0.0260 Å.

Direct inversion of ω² − D for a finite chain of 41 atoms, driven at its central atom, reproduces both amplitudes to a relative accuracy of 1 × 10⁻⁶.